\section*{Band filling by a shallow donor in a small supercell}

\section{Where the electron goes}

\textbf{Q.} I put one shallow donor in a supercell of about a hundred atoms. The cell is neutral, and a shallow donor should hold its electron weakly, close to the conduction-band minimum. Why would the total energy need a correction for band filling?

\textbf{A.} Because in so small a cell the donor states form a wide band, and once that band is sampled on a $\mathbf k$ mesh, most of the electron lies well above the minimum. Compare the donor orbit with the cell. In effective-mass theory the orbit radius and binding energy are
\begin{equation}
a^*=\varepsilon\,\frac{m_0}{m^*}\,a_0,\qquad
R^*=\frac{e^2}{8\pi\varepsilon_0\varepsilon a^*},
\end{equation}
where $a_0$ is the Bohr radius. Take round parameters: $m^*=0.3\,m_0$, $\varepsilon=8$ and a cubic cell of edge $L=1.1$ nm. Then $a^*=1.41$ nm and $R^*=64$ meV. The orbit is larger than the cell, so it overlaps its periodic images strongly, and the donor states form a band.

\textbf{Q.} Any periodic calculation gives bands. How do I know that this one resembles the host conduction band?

\textbf{A.} By its width. I diagonalised the effective-mass Hamiltonian of a periodic lattice of point donors in plane waves, and took the rise of the lowest band from the zone centre to the centre of a zone face. A free electron of the same mass would rise by $\hbar^2(\pi/L)^2/2m^*$. At $L=1.1$ nm the donor band has 0.95 of that width; at $L=10a^*=14.1$ nm it has only about 0.03, once the plane-wave limit is high enough to resolve the cusp at the donor. In the small cell the electron is nearly free. In the large one it is bound to its donor.

A nearly free band with one electron per cell fills like a metal. Here the density is $1/L^3=7.5\times10^{20}\ \mathrm{cm^{-3}}$. The Pauli principle allows two electrons per $\mathbf k$ state, so most of the charge must occupy states well above the minimum. In a dilute crystal it need not. The extra energy belongs to the artificial donor density.

\section{From occupations to a total-energy correction}

\textbf{Q.} A total energy is not a sum of band energies. Why may I correct it with eigenvalues?

\textbf{A.} Because an eigenvalue is the derivative of the total energy with respect to an occupation. Let $w_{\mathbf k}$ be the $\mathbf k$-point weights, with $\sum_{\mathbf k}w_{\mathbf k}=1$, and let $0\le f_{n\mathbf k}\le2$ be occupations that include spin. I count only the donor electron, so $\sum w f=1$. In mean field with a Hartree interaction,
\begin{equation}
E=\sum_{n\mathbf k}w_{\mathbf k}f_{n\mathbf k}
\langle\psi_{n\mathbf k}|T+v|\psi_{n\mathbf k}\rangle
+\tfrac12\!\int\! v_{\rm H}\,n\,d^3r+E_{\rm ion},
\label{E}
\end{equation}
with $n=\sum wf|\psi|^2$. Here $v$ is the donor potential on the host's energy scale, $v_{\rm H}$ is linear in $n$, and $E_{\rm ion}$ does not depend on the electron.

Change one occupation at fixed orbitals. The first term gives $w\langle T+v\rangle$. The second is quadratic in $n$ with a symmetric kernel, so its factor $\frac12$ cancels and it gives $w\langle v_{\rm H}\rangle$. The sum is $w_{\mathbf k}\epsilon_{n\mathbf k}$, where $(T+v+v_{\rm H})\psi=\epsilon\psi$. The orbitals also respond, but their contribution is
\begin{equation}
\sum wf\big(\langle\delta\psi|T+v+v_{\rm H}|\psi\rangle+\text{c.c.}\big)
=\sum wf\,\epsilon\,\delta\langle\psi|\psi\rangle=0,
\end{equation}
since the norm is fixed. Hence
\begin{equation}
\frac{\partial E}{\partial f_{n\mathbf k}}=w_{\mathbf k}\,\epsilon_{n\mathbf k}.
\label{janak}
\end{equation}
A density functional adds its exchange-correlation potential to $\epsilon$, by the same argument.

\textbf{Q.} That is a derivative. I want to move a whole electron.

\textbf{A.} Then integrate. Scale all donor-electron occupations as $f\to\lambda f$ and run $\lambda$ from 0 to 1:
\begin{equation}
E^0-E^+=\int_0^1 d\lambda\sum_{n\mathbf k}w_{\mathbf k}f_{n\mathbf k}\,
\epsilon_{n\mathbf k}(\lambda).
\label{remove}
\end{equation}
$E^0$ is the neutral cell. $E^+$ is the cell without the electron, with a uniform compensating background. For a spread-out electron $\epsilon(\lambda)$ hardly moves, because taking the electron away and adding the background leaves the charge density almost unchanged. So
\begin{equation}
E^0-E^+\simeq\sum_{n\mathbf k} w_{\mathbf k}f_{n\mathbf k}\,\epsilon_{n\mathbf k}(1).
\label{approx}
\end{equation}

Your code prints eigenvalues $e_{n\mathbf k}$ on its own energy zero, which lies off the host's by a constant: $\epsilon=e-\Delta V$. Now put the electron back at the host minimum $e_C^{\rm host}$, where a dilute crystal would have it. Using $\sum wf=1$ to bring the constant inside the sum,
\begin{align}
E^++e_C^{\rm host}
&\simeq E^0-\sum wf\,(e-\Delta V)+e_C^{\rm host}\nonumber\\
&=E^0-\underbrace{\sum wf\,(e-e_C^{\rm al})}_{S},
\qquad e_C^{\rm al}=e_C^{\rm host}+\Delta V.
\label{S}
\end{align}
The part of $S$ from states above the aligned minimum is the filling energy,
\begin{equation}
B=\sum_{n\mathbf k}w_{\mathbf k}f_{n\mathbf k}\,(e_{n\mathbf k}-e_C^{\rm al})\,
\Theta(e_{n\mathbf k}-e_C^{\rm al}),\qquad E_{\rm bf}=-B,
\label{B}
\end{equation}
and $E_{\rm bf}$ is added to the total energy. If $D\ge0$ is the depth of the occupied states below the minimum, weighted in the same way, then $S=B-D$.

\textbf{Q.} How large is the error made by freezing the eigenvalues?

\textbf{A.} In the Hartree model it can be written down. The sum $\sum wf\epsilon$ contains $\int v_{\rm H}n=2E_{\rm H}$, while the total energy contains $E_{\rm H}$. Therefore
\begin{equation}
E^0-E^+=\sum wf\,\epsilon-E_{\rm H}.
\label{EH}
\end{equation}
The uniform part of the density acts as background, so $E_{\rm H}$ is the repulsion energy of the density \emph{modulation} alone. It is small when the electron is spread out. For a deep, localised level it is not, and (\ref{approx}) fails.

\section{The alignment}

\textbf{Q.} Where does $\Delta V$ come from, if the cell is neutral?

\textbf{A.} From the convention that the average potential is zero. Give the donor a short-range attraction besides its Coulomb field,
\begin{equation}
u(r)=-U e^{-r^2/2s^2},\qquad U=2\ \text{eV},\quad s=0.12\ \text{nm}.
\end{equation}
Its cell average is the Gaussian integral divided by the volume:
\begin{equation}
\bar u=-\frac{U(2\pi)^{3/2}s^3}{L^3}
=-\frac{2\times15.75\times0.001728}{1.331}\ \text{eV}=-41\ \text{meV}.
\end{equation}
Setting the average to zero subtracts $\bar u$ everywhere, which raises all eigenvalues by 41 meV. Far from the donor, where $u$ vanishes, the potential then stands at $\Delta V=-\bar u=+41$ meV instead of at the host value. That plateau is what you measure.

\textbf{Q.} The Coulomb potential of the donor has no plateau in a 1.1 nm cell.

\textbf{A.} So subtract it first: take away the zero-average periodic Coulomb potential of the donor charge \emph{and} of the donor electron, and read the rest at the point farthest from the donor. If you subtract only the point charge, the electron's modulation stays in the reading. In the cell treated below that lowers $\Delta V$ by 14 meV and raises $S$ by the same amount.

\section{A cell worked through}

\textbf{Q.} Show me the sum with numbers.

\textbf{A.} I solved the model self-consistently: effective-mass electron, screened point donor, the attraction $u$ and the Hartree field, in plane waves up to $|\mathbf k+\mathbf G|=4(2\pi/L)$. Raising that limit to 5 changes $B$ by less than 0.1 meV. The mesh is $4\times4\times4$ and includes the zone centre. Symmetry reduces its 64 points, and each weight is the number of equivalent points over 64. These are the occupied states, with $\mathbf k$ in units of $2\pi/L$:

\begin{center}
\begin{tabular}{lcccc}
$\mathbf k$ & $w$ & $f$ & $e-e_C^{\rm al}$ (eV) & product (eV)\\
\hline
$(0,0,0)$ & 1/64 & 2 & $-0.060$ & $-0.002$\\
$(0,0,\frac14)$ & 6/64 & 2 & 0.197 & 0.037\\
$(0,\frac14,\frac14)$ & 12/64 & 2 & 0.454 & 0.170\\
$(\frac14,\frac14,\frac14)$ & 8/64 & 2 & 0.711 & 0.178\\
$(0,0,\frac12)$, band 1 & 3/64 & 2 & 0.882 & 0.083\\
$(0,0,\frac12)$, band 2 & 3/64 & 4/3 & 1.074 & 0.067
\end{tabular}
\end{center}

The first five rows hold $2\times30/64=60/64$ of an electron. The remaining $4/64$ goes into the last row, whence $f=4/3$. The positive products add up to
\begin{equation}
B=0.037+0.170+0.178+0.083+0.067=0.535\ \text{eV},
\end{equation}
and with the first row $S=0.533$ eV.

\textbf{Q.} Is there an estimate I can make without a computer?

\textbf{A.} Use a free-electron gas with one electron per cell. Two spins fill a sphere of radius $k_F$, so $2\,(4\pi k_F^3/3)/(2\pi)^3=1/L^3$ and $k_F^3=3\pi^2/L^3$. The mean of $k^2$ over a sphere is $\frac35k_F^2$, which gives
\begin{equation}
\bar E=\frac35\,\frac{\hbar^2}{2m^*}\,\frac{(3\pi^2)^{2/3}}{L^2}
=\frac35\times1.004\ \text{eV}=0.603\ \text{eV}.
\end{equation}
The model's mean kinetic energy is 0.626 eV. $S$ is lower by 93 meV: 41 meV is $\bar u$, and the other 52 meV is the net attraction of the modulated density.

If the calculation is forced to be fully spin-polarised, each state holds one electron. The sphere needs twice the volume, and the free-electron estimate grows by $2^{2/3}$ to 0.96 eV. Use the occupations of the calculation you are correcting.

\textbf{Q.} So I subtract 0.535 eV and have the dilute limit?

\textbf{A.} Not yet. Equation (\ref{S}) leads to $E^+$, the energy of a \emph{charged} cell, which has an image error of its own. The nearly uniform electron plays the part of the background. The lattice of donors in that background has the energy, per cell,
\begin{equation}
E_{\rm img}=-\frac{\alpha e^2}{8\pi\varepsilon_0\varepsilon L}=-0.232\ \text{eV},
\qquad \alpha=2.837,
\end{equation}
with $\alpha$ from an Ewald sum for the simple cubic lattice. An isolated donor lacks this energy, so it must be subtracted too.

Set the zero at an isolated ionised donor plus an electron at the host minimum. The uncorrected energy is then $+0.300$ eV. Subtracting $B$ alone gives $-0.235$ eV. Subtracting $S$ and $E_{\rm img}$ leaves $-0.7$ meV, which is the $-E_{\rm H}$ of (\ref{EH}). The two errors have opposite signs, so in this cell removing $B$ alone gains little, and removing $E_{\rm img}$ alone raises the error to 0.53 eV.

\textbf{Q.} What happens on another mesh?

\textbf{A.} The same donor in the same cell gives, in eV except for the last column:

\begin{center}
\begin{tabular}{lrrrr}
mesh & $E^0$ & $B$ & $S$ & $E^0-S-E_{\rm img}$\\
\hline
zone centre only & $-0.293$ & 0 & $-0.060$ & $-0.4$ meV\\
$2\times2\times2$ & 0.416 & 0.667 & 0.653 & $-5.0$ meV\\
$3\times3\times3$ & 0.349 & 0.587 & 0.582 & $-0.8$ meV\\
$4\times4\times4$ & 0.300 & 0.535 & 0.533 & $-0.7$ meV\\
$2\times2\times2$, shifted & 0.479 & 0.711 & 0.711 & $-0.8$ meV
\end{tabular}
\end{center}

The raw energies spread over 0.77 eV, the corrected ones over 5 meV. The small remainder is the $-E_{\rm H}$ of (\ref{EH}), so it belongs to the Hartree model; with a density functional, the change of the exchange-correlation potential with occupation adds a further error. The correction must therefore be computed on the mesh of the defect calculation, not taken from a converged free-electron formula.

The $2\times2\times2$ mesh has the largest remainder for a reason. It fills the lower state at each zone face and leaves the upper one empty. The lower state is a standing wave with its maxima on the donors, so the density is modulated even for a weak donor, and $E_{\rm H}$ rises. A calculation at half occupation, $\lambda=\frac12$, shows that the remainder comes from the change of the eigenvalues with occupation. If $\epsilon$ is linear in $\lambda$, its midpoint value gives the integral (\ref{remove}) correctly. On this mesh the midpoint reduces the error in the removal energy from 5.0 to 0.03 meV.

\textbf{Q.} With the zone centre only, $B$ vanishes and the state lies 60 meV below the minimum. The binding energy is 64 meV. Have I found the neutral donor?

\textbf{A.} No, the agreement is accidental. Of the 60 meV, 41 meV is $\bar u$, which depends on my choice of $U$ and $s$ and falls as $L^{-3}$; at $L=2.2$ nm it would be 5 meV. The step function in (\ref{B}) keeps such a lowering in the energy as if it were binding. In a small cell I would use the signed sum $S$, which leads to the ionised reference, and obtain the neutral donor by subtracting a binding energy found separately.

\section{Size, material and limits}

\textbf{Q.} Would a larger cell remove the problem?

\textbf{A.} Slowly at first. At a fixed mesh in units of $2\pi/L$, kinetic energies scale as $L^{-2}$. Doubling the edge to 2.2 nm means eight times as many atoms, yet on the $3\times3\times3$ mesh $B$ falls only from 0.587 to 0.144 eV, a factor of 4.1. The image term falls as $L^{-1}$.

When $L\gg a^*$ the picture changes. The band flattens and sinks below the minimum, so $B\to0$, and $E^0$ itself describes a neutral bound donor. In the 14.1 nm cell the lowest level of the donor lattice, after removal of the potential shift $\alpha e^2/(4\pi\varepsilon_0\varepsilon L)$ that the other donors and the background cause at the donor, gives a binding energy of 62.5 meV with plane waves up to $|\mathbf k+\mathbf G|=6(2\pi/L)$ and 64.5 meV with a limit of 13. The value is still rising slowly, to 64.7 meV at a limit of 19 and about 64.8 meV extrapolated. The isolated value is 63.8 meV; of the excess of about 1 meV, some 0.8 meV is left by the curved potential of the background and 0.3 meV by the remaining band width. This level was computed without the Hartree field. In the $E^0$ of the Hartree model a single bound electron repels itself, which lowers the binding of an isolated point donor to about 31 meV, half the true value. In so large a cell $S$ should no longer be subtracted, since it would remove real binding.

\textbf{Q.} What does the correction do to a predicted donor concentration?

\textbf{A.} For dilute donors in equilibrium, with the chemical potentials held fixed, an energy error $\delta$ changes the concentration by $e^{-\delta/k_BT}$. At 1000 K, $k_BT=0.0862$ eV. The filling energy alone would suppress the donors by $e^{0.535/0.0862}\approx500$. The raw error of 0.300 eV, in which the image term cancels part of it, gives a factor of about 33 relative to the ionised reference. A neutral donor with its electron bound lies 70 meV lower in this model without the Hartree field, so for its concentration the factor is more than 70.

\textbf{Q.} My material is n-type ZnO. Do these numbers apply?

\textbf{A.} The filling energy does, roughly; the raw error depends strongly on the screening. A mass near $0.3\,m_0$, a static dielectric constant of 8 to 9 and a gap of about 3.4 eV are rough values for ZnO, and 1.1 nm corresponds to a cell of about a hundred atoms. The central-cell potential is my choice, not a property of any dopant. The conduction band of ZnO is also not exactly parabolic. With $e(1+\beta e)=\hbar^2k^2/2m^*$ and the two-band estimate $\beta=(1-m^*/m_0)^2/E_g$, $B$ drops by about 50 meV if only the occupied band energies are bent at fixed orbitals, and by about 70 meV if the same dispersion is used for all plane waves in the Hamiltonian, where it strengthens the coupling to the donor. A mass 10\,\% lighter raises it by about 70 meV, so take band energies from your own calculation, with its own functional. If the ions are held fixed, only the electronic screening acts; with a rough constant of 4 the image term doubles to $-0.464$ eV, $B$ falls by about 0.04 eV, and the raw error on the $4\times4\times4$ mesh drops from 0.300 to about 0.02 eV. At 300 K a dilute electron has a mean thermal energy $\frac32k_BT=39$ meV, which a zero-temperature reference leaves out.

The density of $7.5\times10^{20}\ \mathrm{cm^{-3}}$ is far above that of a lightly doped film, which is why the filling is spurious there. In a heavily doped transparent electrode with a comparable electron density, the carriers really do fill the band. If that is the system you mean to describe, the filling energy is part of the answer and should stay in, but on a mesh dense enough to converge it: in the cell above, the $2\times2\times2$ mesh overstates it by about 0.13 eV.
